**True telegraph rates from a detector with exponential latency**

The program tests the inversion \(a=a^*g/(g-a^*-b^*)\), \(b=b^*g/(g-a^*-b^*)\), where \(a,b\) are the true rates of leaving states A and B, \(a^*,b^*\) are reciprocal mean shown dwells, and \(g\) is the detector response rate. It asserts the inversion, its extension to unequal latencies and the tail-slope formula against generator matrices for 200 random sets of rates. The dwell density is compared with a matrix exponential, and the error sensitivities with finite differences. An event-by-event simulation tests the mean dwells, the fraction of switches shown, the recovered rates and their statistical scatter. For shown dwells of 400 and 250 µs and a latency of 50 µs, the output gives true rates of 3704 and 5926 s⁻¹. An RC filter with a midpoint threshold and the same lone-step delay would imply rates 4.0% and 7.6% lower; its dwell formulas are also tested by simulation. The output further sizes the effects of unequal latencies, latency calibration and temperature drift, and that of sampling for the exponential-latency detector. The printed rate of false samples holds for settled levels only; noise also causes extra crossings while a filtered signal passes slowly through the threshold, and the program does not include these.

## Check in Python

```python
"""
Result under test: true switching rates of a two-state telegraph signal from
the mean dwell times shown by a detector with exponential random latency.
  a, b    true rates of leaving state A and state B (1/s)
  g       detector response rate, 1/(mean latency) (1/s)
  a*, b*  measured rates = 1/(mean shown dwell in A), 1/(mean shown dwell in B)
  claim:  a = a* g/(g - a* - b*),   b = b* g/(g - a* - b*)
The detector follows a true change after its latency, unless the true state
has returned before; then the visit is missed.
Also tested: unequal latencies, dwell-time law, tail slopes, error
propagation, and an RC filter with a midpoint threshold for comparison.
"""
import math
import numpy as np
from scipy import constants
from scipy.linalg import expm
from scipy.optimize import fsolve
from scipy.special import beta as beta_function
from scipy.stats import beta as beta_law, norm


def recover(a_meas, b_meas, g):
    """True rates from reciprocal mean dwells, equal latencies."""
    room = g - a_meas - b_meas
    return a_meas * g / room, b_meas * g / room


def recover_unequal(a_meas, b_meas, g_a, g_b):
    """g_a: response rate for noticing an exit from A; g_b: from B."""
    total = (a_meas + b_meas) / (1 - a_meas / g_a - b_meas / g_b)
    return a_meas * (1 + total / g_a), b_meas * (1 + total / g_b)


def recover_from_slopes(s_a, s_b, g):
    """True rates from the long-time decay rates of the dwell histograms."""
    room = g * (g - s_a - s_b)
    return (s_a * (g - s_b) * (g - s_a + s_b) / room,
            s_b * (g - s_a) * (g - s_b + s_a) / room)


def decay_rates(a, b, g):
    """Slow and fast decay rate of the shown dwell in A."""
    total = a + b + g
    root = math.sqrt(total**2 - 4 * a * g)
    fast = (total + root) / 2
    return a * g / fast, fast


def generator(a, b, g_a, g_b):
    """Joint chain; order (true,shown) = AA, BA, AB, BB; rows sum to zero."""
    q = np.zeros((4, 4))
    q[0, 1] = q[2, 3] = a
    q[1, 0] = q[3, 2] = b
    q[1, 3] = g_a
    q[2, 0] = g_b
    return q - np.diag(q.sum(axis=1))


def chain_dwells(q):
    """Mean shown dwells in A and B by first-passage linear equations."""
    in_a = np.linalg.solve(-q[:2, :2], np.ones(2))[0]
    in_b = np.linalg.solve(-q[2:, 2:], np.ones(2))[1]
    return in_a, in_b


def sampled_dwells(q, step):
    """Mean shown dwells when the shown state is read only every step."""
    system = np.vstack([q.T / np.abs(q).max(), np.ones(4)])
    weights = np.linalg.lstsq(system, np.array([0, 0, 0, 0, 1.0]), rcond=None)[0]
    flow = (weights[:2] @ expm(q * step)[:2, 2:]).sum()
    return step * weights[:2].sum() / flow, step * weights[2:].sum() / flow


def rc_dwells(a, b, gamma):
    """Mean dwells above (A) and below (B) one half for an RC filter."""
    crossing = gamma * 0.5**((a + b) / gamma) / beta_function(a / gamma, b / gamma)
    above = beta_law.sf(0.5, b / gamma, a / gamma)
    return above / crossing, (1 - above) / crossing


# ---- general tests on random rates --------------------------------------
rng = np.random.default_rng(20)
for _ in range(200):
    a, b, g_a, g_b = 10**rng.uniform(-1.5, 1.5, 4)
    t_a, t_b = chain_dwells(generator(a, b, g_a, g_b))
    assert np.allclose(recover_unequal(1 / t_a, 1 / t_b, g_a, g_b), (a, b), rtol=1e-8)
    q = generator(a, b, g_a, g_a)
    t_a, t_b = chain_dwells(q)
    assert 1 / t_a + 1 / t_b < g_a
    assert np.isclose(1 / t_a, a * g_a / (a + b + g_a), rtol=1e-9)
    assert np.allclose(recover(1 / t_a, 1 / t_b, g_a), (a, b), rtol=1e-8)
    s_a = np.linalg.eigvals(-q[:2, :2]).real.min()
    s_b = np.linalg.eigvals(-q[2:, 2:]).real.min()
    assert s_a + s_b < g_a
    assert np.allclose(recover_from_slopes(s_a, s_b, g_a), (a, b), rtol=1e-6)

# ---- worked example -----------------------------------------------------
us = 1e-6
dwell_a, dwell_b, latency = 400 * us, 250 * us, 50 * us
cycles = 10000
a_meas, b_meas, g = 1 / dwell_a, 1 / dwell_b, 1 / latency
a, b = recover(a_meas, b_meas, g)
q = generator(a, b, g, g)
assert np.allclose(chain_dwells(q), (dwell_a, dwell_b), rtol=1e-10)
seen_fraction = g / (a + b + g)

# dwell-time law against the matrix exponential
slow_a, fast_a = decay_rates(a, b, g)
slow_b, fast_b = decay_rates(b, a, g)
times = np.linspace(0, 300 * us, 601)
density_chain = np.array([expm(q[:2, :2] * t)[0, 1] * g for t in times])
density = a * g * (np.exp(-slow_a * times) - np.exp(-fast_a * times)) / (fast_a - slow_a)
assert np.allclose(density, density_chain, rtol=1e-8, atol=1e-8 * density.max())
peak_time = math.log(fast_a / slow_a) / (fast_a - slow_a)
assert abs(times[density_chain.argmax()] - peak_time) <= times[1]
slope_misuse = recover(slow_a, slow_b, g)

# error propagation
room = g - a_meas - b_meas
sens_own, sens_other = 1 + a_meas / room, b_meas / room
sens_own_b, sens_other_b = 1 + b_meas / room, a_meas / room
sens_g = -(a_meas + b_meas) / room
h = 1e-5
for formula, plus, minus in (
        (sens_own, (a_meas * (1 + h), b_meas, g), (a_meas * (1 - h), b_meas, g)),
        (sens_other, (a_meas, b_meas * (1 + h), g), (a_meas, b_meas * (1 - h), g)),
        (sens_g, (a_meas, b_meas, g * (1 + h)), (a_meas, b_meas, g * (1 - h)))):
    slope = math.log(recover(*plus)[0] / recover(*minus)[0]) / (2 * h)
    assert abs(slope - formula) < 1e-6
spread_a = (1 / slow_a**2 + 1 / fast_a**2) / dwell_a**2
spread_b = (1 / slow_b**2 + 1 / fast_b**2) / dwell_b**2
error_a_one = math.sqrt(sens_own**2 * spread_a + sens_other**2 * spread_b)
error_b_one = math.sqrt(sens_own_b**2 * spread_b + sens_other_b**2 * spread_a)

# ---- event-by-event simulation of both detectors ------------------------
gamma = g * math.log(2)        # RC filter with the same delay for a lone step
visits = 310000
true_dwells = np.empty(2 * visits)
true_dwells[0::2] = rng.exponential(1 / a, visits)
true_dwells[1::2] = rng.exponential(1 / b, visits)
latencies = rng.exponential(latency, 2 * visits)
decays = np.exp(-gamma * true_dwells)
flips, crossings = [], []
clock, shown, gap = 0.0, 0, 0.0    # gap: distance of the RC output from its target
for k, (stay, wait, decay) in enumerate(
        zip(true_dwells.tolist(), latencies.tolist(), decays.tolist())):
    state = k % 2
    if shown != state and wait < stay:
        flips.append(clock + wait)
        shown = state
    new_gap = gap * decay
    if gap > 0.5 and new_gap < 0.5:
        crossings.append(clock + math.log(2 * gap) / gamma)
    gap = 1 - new_gap
    clock += stay
intervals = np.diff(flips)         # the first flip leads to B
sim_b, sim_a = intervals[0::2], intervals[1::2]
sim_rates = recover(1 / sim_a.mean(), 1 / sim_b.mean(), g)
sim_fraction = len(flips) / (2 * visits)
assert abs(sim_fraction / seen_fraction - 1) < 0.006
assert abs(sim_a.mean() / dwell_a - 1) < 0.012
assert abs(sim_b.mean() / dwell_b - 1) < 0.012
assert abs(sim_rates[0] / a - 1) < 5 * error_a_one / math.sqrt(len(sim_a))
assert abs(sim_rates[1] / b - 1) < 5 * error_b_one / math.sqrt(len(sim_a))
neighbour = np.corrcoef(intervals[0:400000:2], intervals[1:400000:2])[0, 1]
assert abs(neighbour) < 0.012      # shown dwells are independent
blocks = 200
block_a = sim_a[:blocks * 1000].reshape(blocks, 1000).mean(axis=1)
block_b = sim_b[:blocks * 1000].reshape(blocks, 1000).mean(axis=1)
block_rates = recover(1 / block_a, 1 / block_b, g)
scatter = [np.std(r, ddof=1) / np.mean(r) for r in block_rates]
predicted = [error_a_one / math.sqrt(1000), error_b_one / math.sqrt(1000)]
assert np.allclose(scatter, predicted, rtol=0.22)   # 200 blocks: 5 % noise

# ---- effects that the model neglects ------------------------------------
rc_intervals = np.diff(crossings)
rc_formula = rc_dwells(a, b, gamma)
assert abs(rc_intervals[1::2].mean() / rc_formula[0] - 1) < 0.012
assert abs(rc_intervals[0::2].mean() / rc_formula[1] - 1) < 0.012
# slow switching: both detectors need the same first-order correction
slow_true = np.array([a, b]) / 100
slow_meas = 1 / np.array(rc_dwells(*slow_true, gamma))
slow_back = np.array(recover(*slow_meas, g))
assert np.all(np.abs(slow_back - slow_true) < 0.05 * np.abs(slow_true - slow_meas))


def rc_mismatch(log_rates):
    shown_dwells = rc_dwells(*np.exp(log_rates), gamma)
    return np.log(np.array(shown_dwells) / np.array([dwell_a, dwell_b]))


rc_true = np.exp(fsolve(rc_mismatch, np.log([a, b]), xtol=1e-12))
assert np.max(np.abs(rc_mismatch(np.log(rc_true)))) < 1e-8

latency_a, latency_b = 40 * us, 60 * us
unequal = recover_unequal(a_meas, b_meas, 1 / latency_a, 1 / latency_b)
late = recover(a_meas, b_meas, 1 / (1.1 * latency))
sample_step = 5 * us
sampled = sampled_dwells(q, sample_step)
assert np.allclose(sampled_dwells(q, 1e-3 * us), (dwell_a, dwell_b), rtol=1e-4)
sampled_back = recover(1 / sampled[0], 1 / sampled[1], g)
current_step, noise_rms = 2.0, 0.2                       # nA
false_rate = norm.sf(current_step / 2 / noise_rms) / sample_step
barrier, temperature = 0.5, 300.0                        # eV, K
k_ev = constants.k / constants.e
drift = math.exp(barrier / k_ev * (1 / temperature - 1 / (temperature + 1))) - 1


def percent(value, reference):
    return 100 * (value / reference - 1)


print(f"shown mean dwells A, B: {dwell_a/us:.0f}, {dwell_b/us:.0f} us")
print(f"detector mean latency: {latency/us:.0f} us; response rate g: {g:.0f} 1/s")
print(f"measured rates a*, b*: {a_meas:.0f}, {b_meas:.0f} 1/s")
print(f"g - a* - b*: {room:.0f} 1/s; correction factor: {g/room:.4f}")
print(f"true rates a, b: {a:.1f}, {b:.1f} 1/s")
print(f"true mean dwells A, B: {1e6/a:.2f}, {1e6/b:.2f} us")
print(f"ratio a/b true, measured: {a/b:.4f}, {a_meas/b_meas:.4f}")
print(f"shown flips per true switch, formula: {seen_fraction:.4f}")
print(f"shown flips per true switch, simulation: {sim_fraction:.4f}")
print(f"simulated shown cycles: {len(sim_a)}")
print(f"simulated mean dwells: {sim_a.mean()/us:.2f}, {sim_b.mean()/us:.2f} us")
print(f"rates recovered from simulation: {sim_rates[0]:.1f}, {sim_rates[1]:.1f} 1/s")
print(f"correlation of neighbouring shown dwells: {neighbour:.4f}")
print(f"A dwell decay rates slow, fast: {slow_a:.1f}, {fast_a:.1f} 1/s")
print(f"B dwell decay rates slow, fast: {slow_b:.1f}, {fast_b:.1f} 1/s")
print(f"peak of A dwell density at: {peak_time/us:.1f} us")
back = recover_from_slopes(slow_a, slow_b, g)
print(f"slope formula gives a, b: {back[0]:.1f}, {back[1]:.1f} 1/s")
print(f"slopes put in mean-dwell formula: {slope_misuse[0]:.1f}, {slope_misuse[1]:.1f} 1/s")
print(f"  error: {percent(slope_misuse[0], a):.1f}, {percent(slope_misuse[1], b):.1f} %")
print(f"dln a/dln a*, dln a/dln b*, dln a/dln g: {sens_own:.4f}, {sens_other:.4f}, {sens_g:.4f}")
print(f"dln b/dln b*, dln b/dln a*: {sens_own_b:.4f}, {sens_other_b:.4f}")
print(f"record: {cycles} cycles, {cycles*(dwell_a+dwell_b):.2f} s")
print(f"standard error of a, b: {100*error_a_one/math.sqrt(cycles):.2f}, "
      f"{100*error_b_one/math.sqrt(cycles):.2f} %")
print(f"1000-cycle scatter, simulation: {100*scatter[0]:.2f}, {100*scatter[1]:.2f} %")
print(f"1000-cycle scatter, formula: {100*predicted[0]:.2f}, {100*predicted[1]:.2f} %")
print(f"RC time with equal lone-step delay: {1e6/gamma:.1f} us; "
      f"bandwidth: {gamma/(2*math.pi)/1000:.2f} kHz")
print(f"true rates if detector is RC + threshold: {rc_true[0]:.1f}, {rc_true[1]:.1f} 1/s")
print(f"  change from a, b: {percent(rc_true[0], a):.1f}, {percent(rc_true[1], b):.1f} %")
print(f"latencies {latency_a/us:.0f} us (exit A), {latency_b/us:.0f} us (exit B): "
      f"{unequal[0]:.1f}, {unequal[1]:.1f} 1/s")
print(f"  change from a, b: {percent(unequal[0], a):.1f}, {percent(unequal[1], b):.1f} %; "
      f"ratio a/b: {unequal[0]/unequal[1]:.4f}")
print(f"latency 10 % longer, change of a and b: {percent(late[0], a):.2f} %")
print(f"sampling every {sample_step/us:.0f} us, error of a, b: "
      f"{percent(sampled_back[0], a):.2f}, {percent(sampled_back[1], b):.2f} %")
print(f"current step, noise rms: {current_step:.1f}, {noise_rms:.1f} nA")
print(f"false samples on settled levels: {false_rate:.3f} 1/s")
print(f"activation energy {barrier:.1f} eV at {temperature:.0f} K, "
      f"rate change for +1 K: {100*drift:.1f} %")
print("all good")
```

Running it gives:

```
shown mean dwells A, B: 400, 250 us
detector mean latency: 50 us; response rate g: 20000 1/s
measured rates a*, b*: 2500, 4000 1/s
g - a* - b*: 13500 1/s; correction factor: 1.4815
true rates a, b: 3703.7, 5925.9 1/s
true mean dwells A, B: 270.00, 168.75 us
ratio a/b true, measured: 0.6250, 0.6250
shown flips per true switch, formula: 0.6750
shown flips per true switch, simulation: 0.6759
simulated shown cycles: 209519
simulated mean dwells: 399.67, 249.96 us
rates recovered from simulation: 3707.5, 5928.0 1/s
correlation of neighbouring shown dwells: -0.0010
A dwell decay rates slow, fast: 2756.4, 26873.2 1/s
B dwell decay rates slow, fast: 4766.9, 24862.7 1/s
peak of A dwell density at: 94.4 us
slope formula gives a, b: 3703.7, 5925.9 1/s
slopes put in mean-dwell formula: 4418.5, 7641.3 1/s
  error: 19.3, 28.9 %
dln a/dln a*, dln a/dln b*, dln a/dln g: 1.1852, 0.2963, -0.4815
dln b/dln b*, dln b/dln a*: 1.2963, 0.1852
record: 10000 cycles, 6.50 s
standard error of a, b: 1.11, 1.12 %
1000-cycle scatter, simulation: 3.43, 3.46 %
1000-cycle scatter, formula: 3.51, 3.54 %
RC time with equal lone-step delay: 72.1 us; bandwidth: 2.21 kHz
true rates if detector is RC + threshold: 3556.9, 5475.0 1/s
  change from a, b: -4.0, -7.6 %
latencies 40 us (exit A), 60 us (exit B): 3484.8, 6363.6 1/s
  change from a, b: -5.9, 7.4 %; ratio a/b: 0.5476
latency 10 % longer, change of a and b: 5.06 %
sampling every 5 us, error of a, b: -0.11, -0.11 %
current step, noise rms: 2.0, 0.2 nA
false samples on settled levels: 0.057 1/s
activation energy 0.5 eV at 300 K, rate change for +1 K: 6.6 %
all good
```
